# Decay Rates and Level Shifts from the Scattering Green Tensor: a program that tests the result

```python
"""
Decay rate and level shifts of an atom near a body, from the Green tensor.

Result under test, for an atom at distance z from a planar half-space:
  hbar*Gamma      = 2 d.Im[g_free + g].d
  resonant shift  = - sum over lower levels of d.Re g(w_nk).d
  off-resonant    = -(1/2 pi) int_0^inf dxi alpha_n(i xi) g(i xi)
where g(w) = (w^2 / eps0 c^2) G_scattering(r,r,w) is the reflected field per
unit dipole and Im g_free = (2/3) K (w/hbar c)^3.
Units: energies and frequencies (times hbar) in eV, lengths in angstrom,
dipoles in e*angstrom, g in eV/(e*angstrom)^2. K = e^2/(4 pi eps0).
The atomic-unit formulas follow by setting K = 1 and hbar*c = c.
A transition is a pair (E_n - E_k, d_nk); a positive gap means k lies lower.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

K = const.e / (4 * np.pi * const.epsilon_0) * 1e10
HBARC = const.hbar * const.c / const.e * 1e10
HBAR_EV_S = const.hbar / const.e

# Lorentz-oscillator medium (model parameters, eV)
W_T, W_P, DAMPING = 2.0, 3.0, 0.3
X_AXIS, Z_AXIS = 0, 1


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# nodes for integrals over X = 2*q*z from 0 to 45, clustered near zero
U, WU = gauss(0.0, 1.0, 240)
X, WX = 45 * U**3, 135 * U**2 * WU


def permittivity(w):
    return 1 + W_P**2 / (W_T**2 - w**2 - 1j * DAMPING * w)


def fresnel(w, beta, k_sq):
    """Reflection coefficients r_s, r_p and normal wavenumber in the medium."""
    eps = permittivity(w)
    inner = np.sqrt(eps * (w / HBARC)**2 - k_sq + 0j)
    inner = np.where(inner.imag < 0, -inner, inner)
    r_s = (beta - inner) / (beta + inner)
    r_p = (eps * beta - inner) / (eps * beta + inner)
    return r_s, r_p, inner


def reflected_field(w, z, mirror=False):
    """g_xx and g_zz; wavenumber path beta = w/hbar c + i q, q from 0 up."""
    w = np.asarray(w, dtype=complex)[..., None]
    k0 = w / HBARC
    q = X / (2 * z)
    beta = k0 + 1j * q
    k_sq = q**2 - 2j * k0 * q
    r_s, r_p = (-1.0, 1.0) if mirror else fresnel(w, beta, k_sq)[:2]
    wave = np.exp(2j * k0 * z) * np.exp(-X) * WX / (2 * z)
    g_xx = K / 2 * np.sum((k0**2 * r_s - beta**2 * r_p) * wave, axis=-1)
    g_zz = K * np.sum(k_sq * r_p * wave, axis=-1)
    return np.array([g_xx, g_zz])


def free_part(w):
    return 2 / 3 * K * (w / HBARC)**3


def decay_width(w, d, z):
    """hbar*Gamma for a dipole perpendicular to the surface."""
    return 2 * d**2 * (free_part(w) + reflected_field(w, z)[Z_AXIS].imag)


def level_shift(transitions, z, axis=Z_AXIS, mirror=False):
    """Resonant and off-resonant shift of the level n."""
    resonant = -sum(d**2 * reflected_field(gap, z, mirror)[axis].real
                    for gap, d in transitions if gap > 0)
    scale = 2.0
    theta, weight = gauss(0.0, np.pi / 2, 300)
    xi = scale * np.tan(theta)
    jacobian = scale / np.cos(theta)**2
    alpha = sum(-2 * gap * d**2 / (gap**2 + xi**2) for gap, d in transitions)
    g = reflected_field(1j * xi, z, mirror)[axis].real
    off_resonant = -np.sum(weight * jacobian * alpha * g) / (2 * np.pi)
    return float(resonant), float(off_resonant)


# --- Test: perfect mirror against the closed field of an image dipole -------
for w, z in ((2.5, 100.0), (2.5, 1500.0)):
    k0, R = w / HBARC, 2 * z
    phase = np.exp(1j * k0 * R)
    near = 1 / R**3 - 1j * k0 / R**2
    exact = K * phase * np.array([near - k0**2 / R, 2 * near])
    assert np.allclose(reflected_field(w, z, True), exact, rtol=1e-8, atol=0)


# --- Test: Im G equals absorption in the medium plus outgoing radiation -----
def energy_channels(w, z):
    """Absorbed and radiated parts of Im[g_free + g] from field intensities."""
    k0, eps = w / HBARC, permittivity(w)
    beta = np.concatenate([k0 * U + 0j, 1j * X / (2 * z)])
    weight = np.concatenate([k0 * WU, WX / (2 * z)])
    k_sq = (k0**2 - beta**2).real
    _, r_p, inner = fresnel(w, beta, k_sq)
    intensity = (np.abs(inner)**2 + k_sq) / np.abs(eps * beta + inner)**2
    absorbed = K * eps.imag * np.sum(
        weight * np.abs(beta) * k_sq * intensity
        * np.exp(-2 * beta.imag * z) / inner.imag)
    up = slice(0, len(U))
    outgoing = np.abs(1 + r_p[up] * np.exp(2j * beta[up] * z))**2
    radiated = K / 2 * np.sum(weight[up] * k_sq[up] * outgoing)
    return absorbed, radiated


for w in (2.5, 3.5):
    for z in (100.0, 1000.0):
        total = free_part(w) + reflected_field(w, z)[Z_AXIS].imag
        assert abs(sum(energy_channels(w, z)) / total - 1) < 1e-5


# --- Test: shifts against the second-order sum over real photon energies ----
def perturbation_sum(transitions, z, axis):
    """Principal-value sum; a smooth cutoff removes the oscillating tail."""
    def density(w):
        cutoff = np.exp(-(w / 60.0)**8)
        return reflected_field(w, z)[axis].imag / np.pi * cutoff

    total = 0.0
    for gap, d in transitions:
        start = 0.0
        if gap > 0:
            x, wx = gauss(0.0, gap, 200)
            pair = density(gap - x) - density(gap + x)
            total += d**2 * np.sum(wx * pair / x)
            start = 2 * gap
        for a, b, n in ((start, start + 6, 200), (start + 6, 90.0, 500)):
            w, ww = gauss(a, b, n)
            total += d**2 * np.sum(ww * density(w) / (gap - w))
    return total


middle_level = [(2.5, 1.0), (-1.5, 0.8)]
sum_checks = []
for axis in (X_AXIS, Z_AXIS):
    direct = perturbation_sum(middle_level, 1000.0, axis)
    formula = sum(level_shift(middle_level, 1000.0, axis))
    sum_checks.append((direct, formula))
    assert abs(direct / formula - 1) < 1e-4

# --- Test: exact diagonalization of atom plus discretized field -------------
# Corrections of higher order in the coupling are below one percent here.
w0, dipole, z_close = 2.5, 1.0, 20.0
edges = np.concatenate([np.linspace(0, 2.3, 231)[:-1],
                        np.linspace(2.3, 2.7, 801)[:-1],
                        np.linspace(2.7, 10.0, 731)])
photon, cell = 0.5 * (edges[1:] + edges[:-1]), np.diff(edges)
coupling_density = decay_width(photon, dipole, z_close) / (2 * np.pi)
hamiltonian = np.diag(np.concatenate([[w0], photon]))
hamiltonian[0, 1:] = hamiltonian[1:, 0] = np.sqrt(coupling_density * cell)
levels, vectors = np.linalg.eigh(hamiltonian)
width_formula = float(decay_width(w0, dipole, z_close))
shift_formula = sum(level_shift([(w0, dipole)], z_close))
t_1, t_2 = 0.5 / width_formula, 1.5 / width_formula
amp_1, amp_2 = (np.sum(vectors[0]**2 * np.exp(-1j * (levels - w0) * t))
                for t in (t_1, t_2))
width_exact = -2 * np.log(abs(amp_2 / amp_1)) / (t_2 - t_1)
shift_exact = -np.angle(amp_2 / amp_1) / (t_2 - t_1)
assert abs(width_exact / width_formula - 1) < 0.02
assert abs(shift_exact / shift_formula - 1) < 0.02

# --- Test: near-zone law, image energy, sign change, far-zone oscillation ---
for w in (2.5, 3.5):
    r_static = (permittivity(w) - 1) / (permittivity(w) + 1)
    g_near = K * r_static / (4 * z_close**3)
    assert abs(reflected_field(w, z_close)[Z_AXIS] / g_near - 1) < 0.01

image_energy = -K * dipole**2 / 8
for gap in (w0, -w0):
    both = sum(level_shift([(gap, dipole)], 1.0, mirror=True))
    assert abs(both / image_energy - 1) < 0.005

surface_resonance = np.sqrt(W_T**2 + W_P**2 / 2)
sign_change = brentq(
    lambda w: float(reflected_field(w, z_close)[Z_AXIS].real), 2.5, 3.5)
assert abs(sign_change / surface_resonance - 1) < 0.01

far_z = np.arange(10000.0, 20001.0, 10.0)
far_g = np.array([reflected_field(w0, z)[Z_AXIS].real for z in far_z])
cross = np.where(far_g[:-1] * far_g[1:] < 0)[0]
zeros = far_z[cross] - far_g[cross] * 10.0 / (far_g[cross + 1] - far_g[cross])
spacing = np.mean(np.diff(zeros))
spacing_formula = np.pi * HBARC / (2 * w0)
assert abs(spacing / spacing_formula - 1) < 0.02

# --- Worked example ---------------------------------------------------------
print(f"e^2/(4 pi eps0) = {K:.4f} eV angstrom; hbar c = {HBARC:.2f} eV angstrom")
print(f"medium: w_T = {W_T} eV, w_P = {W_P} eV, damping = {DAMPING} eV")
print(f"dipole = {dipole} e angstrom, perpendicular to the surface")
print(f"surface resonance sqrt(w_T^2+w_P^2/2) = {surface_resonance:.4f} eV")
print(f"resonant shift changes sign at {sign_change:.4f} eV (z = 20 angstrom)")
z_main = 100.0
for w in (2.5, 3.5):
    eps = permittivity(w)
    r_static = (eps - 1) / (eps + 1)
    g = reflected_field(w, z_main)[Z_AXIS]
    free_width = 2 * dipole**2 * free_part(w)
    width = float(decay_width(w, dipole, z_main))
    absorbed, radiated = energy_channels(w, z_main)
    res, off = level_shift([(w, dipole)], z_main)
    ground = sum(level_shift([(-w, dipole)], z_main))
    assert np.isclose(ground, -off, rtol=1e-10, atol=0)
    near = K * r_static / (4 * z_main**3)
    print(f"transition {w} eV at z = {z_main:.0f} angstrom:")
    print(f"  permittivity = {eps:.4f}; (eps-1)/(eps+1) = {r_static:.4f}")
    print(f"  g_zz = {g:.4e} eV/(e angstrom)^2")
    print(f"  near-zone g_zz = {near:.4e} eV/(e angstrom)^2")
    print(f"  free hbar Gamma = {free_width:.4e} eV")
    print(f"  hbar Gamma = {width:.4e} eV; Gamma = {width/HBAR_EV_S:.4e} 1/s")
    print(f"  Gamma/Gamma_free = {width/free_width:.3f}")
    print(f"  absorbed share = {absorbed/(absorbed+radiated):.5f}")
    print(f"  excited level: resonant shift = {res:.4e} eV")
    print(f"  excited level: off-resonant shift = {off:.4e} eV")
    print(f"  excited total = {res+off:.4e} eV; ground = {ground:.4e} eV")
    assert (res < 0) == (w < surface_resonance)

print("scan at 2.5 eV: z (angstrom), Gamma/Gamma_free, resonant, off-res. (eV)")
for z in (50.0, 100.0, 200.0, 500.0, 1000.0, 2000.0, 5000.0):
    res, off = level_shift([(w0, dipole)], z)
    ratio = float(decay_width(w0, dipole, z)) / (2 * dipole**2 * free_part(w0))
    assert off > 0
    print(f"  {z:6.0f} {ratio:10.4f} {res:12.4e} {off:12.4e}")

print("exact diagonalization, 2.5 eV, z = 20 angstrom:")
print(f"  hbar Gamma: exact {width_exact:.4e}, formula {width_formula:.4e} eV")
print(f"  shift: exact {shift_exact:.4e}, formula {shift_formula:.4e} eV")
print("three-level atom, middle level, z = 1000 angstrom, gaps/dipoles:")
print("  " + "; ".join(f"{g} eV, {d} e angstrom" for g, d in middle_level))
for name, (direct, formula) in zip(("parallel", "perpendicular"), sum_checks):
    print(f"  {name}: sum {direct:.6e}, formula {formula:.6e} eV")
print(f"far-zone zero spacing: found {spacing:.1f} angstrom")
print(f"far-zone zero spacing: pi hbar c/(2 w) = {spacing_formula:.1f} angstrom")
print("OK")
```

Printed output:

```
e^2/(4 pi eps0) = 14.3996 eV angstrom; hbar c = 1973.27 eV angstrom
medium: w_T = 2.0 eV, w_P = 3.0 eV, damping = 0.3 eV
dipole = 1.0 e angstrom, perpendicular to the surface
surface resonance sqrt(w_T^2+w_P^2/2) = 2.9155 eV
resonant shift changes sign at 2.9148 eV (z = 20 angstrom)
transition 2.5 eV at z = 100 angstrom:
  permittivity = -2.6000+1.2000j; (eps-1)/(eps+1) = 1.8000+0.6000j
  g_zz = 6.8239e-06+2.4875e-06j eV/(e angstrom)^2
  near-zone g_zz = 6.4798e-06+2.1599e-06j eV/(e angstrom)^2
  free hbar Gamma = 3.9044e-08 eV
  hbar Gamma = 5.0140e-06 eV; Gamma = 7.6176e+09 1/s
  Gamma/Gamma_free = 128.419
  absorbed share = 0.99730
  excited level: resonant shift = -6.8239e-06 eV
  excited level: off-resonant shift = 4.8237e-07 eV
  excited total = -6.3415e-06 eV; ground = -4.8237e-07 eV
transition 3.5 eV at z = 100 angstrom:
  permittivity = -0.0735+0.1366j; (eps-1)/(eps+1) = -1.1128+0.3116j
  g_zz = -4.2477e-06+1.0965e-06j eV/(e angstrom)^2
  near-zone g_zz = -4.0058e-06+1.1216e-06j eV/(e angstrom)^2
  free hbar Gamma = 1.0714e-07 eV
  hbar Gamma = 2.3001e-06 eV; Gamma = 3.4945e+09 1/s
  Gamma/Gamma_free = 21.469
  absorbed share = 0.99953
  excited level: resonant shift = 4.2477e-06 eV
  excited level: off-resonant shift = 4.0279e-07 eV
  excited total = 4.6504e-06 eV; ground = -4.0279e-07 eV
scan at 2.5 eV: z (angstrom), Gamma/Gamma_free, resonant, off-res. (eV)
      50   915.8115  -5.2660e-05   3.9400e-06
     100   128.4194  -6.8239e-06   4.8237e-07
     200    24.1111  -9.2112e-07   5.7020e-08
     500     5.0739  -4.5641e-08   3.0064e-09
    1000     1.6315   1.0173e-08   2.7908e-10
    2000     0.8498  -9.2214e-11   2.2172e-11
    5000     0.9944  -3.4585e-10   6.4702e-13
exact diagonalization, 2.5 eV, z = 20 angstrom:
  hbar Gamma: exact 5.4016e-04, formula 5.4259e-04 eV
  shift: exact -7.4993e-04, formula -7.5019e-04 eV
three-level atom, middle level, z = 1000 angstrom, gaps/dipoles:
  2.5 eV, 1.0 e angstrom; -1.5 eV, 0.8 e angstrom
  parallel: sum -4.499449e-09, formula -4.499449e-09 eV
  perpendicular: sum 1.019924e-08, formula 1.019924e-08 eV
far-zone zero spacing: found 1241.1 angstrom
far-zone zero spacing: pi hbar c/(2 w) = 1239.8 angstrom
OK
```
